# Surface-potential response to periodic interface charge near flat band: test program

```python
"""Surface potential of a gated oxide/semiconductor stack under periodic charge.

Result under test: interface charge sigma*cos(q x) gives, near flat band,
    phi_s = sigma / D(q),
    D(q) = eps_ox*q*coth(q*d) + eps_s*sqrt(q^2 + 1/L^2).
d: oxide thickness; L: Debye length; q: lateral wavevector; the metal gate is
grounded at z=-d, the interface is z=0, the p-type semiconductor fills z>0.
Internal units: nm and V; permittivities are relative, so D is in 1/nm and
charge per area is divided by the vacuum permittivity (V/nm).
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy import sparse
from scipy.integrate import quad, simpson
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.sparse.linalg import spsolve
from scipy.special import j0

# Rough typical values for a germanium capacitor with an alumina-like oxide
eps_s, eps_ox, d = 16.0, 9.0, 5.0
acceptors_cm3, temperature = 1e17, 300.0
charge_cm2, wavelength = 1e11, 50.0
hole_mass, valence_dos_cm3, intrinsic_cm3 = 0.3, 5e18, 2e13
trap_density, gate_length, hot_temperature = 1e12, 0.05, 360.0
barrier_eV, tunnel_mass = 2.5, 0.3

e_over_eps0 = const.e / const.epsilon_0 * 1e9          # V nm
N = acceptors_cm3 * 1e-21                              # 1/nm^3
sheet = charge_cm2 * 1e-14 * e_over_eps0               # V/nm
to_uF_cm2 = const.epsilon_0 * 1e11                     # from 1/nm


def thermal_voltage(T):
    return const.k * T / const.e


def debye_length(T):
    return np.sqrt(eps_s * thermal_voltage(T) / (e_over_eps0 * N))


VT, L = thermal_voltage(temperature), debye_length(temperature)
q = 2 * np.pi / wavelength


def decay(q, L=L):
    return np.sqrt(q * q + 1 / L**2)


def oxide_part(q):
    return eps_ox / d if np.all(q == 0) else eps_ox * q / np.tanh(q * d)


def stiffness(q, L=L):
    return oxide_part(q) + eps_s * decay(q, L)


def make_grid(n_ox, n_s, stretch):
    t = np.linspace(0, 1, n_s + 1)
    semi = 12 * L * np.sinh(stretch * t) / np.sinh(stretch)
    return np.concatenate([np.linspace(-d, 0, n_ox + 1)[:-1], semi]), n_ox


def layered_response(q, buried=0, screening=None, gate_admittance=1e9):
    """Finite-volume surface potential per unit sheet charge, and sheet depth."""
    z, face = make_grid(400, 3000, 5.0)
    h, mid = np.diff(z), 0.5 * (z[1:] + z[:-1])
    eps = np.where(mid < 0, eps_ox, eps_s)
    weight = np.ones_like(mid) if screening is None else screening(mid)
    weight = np.where(mid < 0, 0.0, weight)
    link = eps / h
    load = 0.5 * h * eps * (q * q + weight / L**2)
    bands = np.zeros((3, len(z)))
    bands[0, 1:] = -link
    bands[2, :-1] = -link
    bands[1, :-1] += link + load
    bands[1, 1:] += link + load
    bands[1, 0] += gate_admittance
    source = np.zeros(len(z))
    source[face + buried] = 1.0
    return solve_banded((1, 1), bands, source)[face], z[face + buried]


def nonlinear_harmonics(sheet, nx=32):
    """2D nonlinear Poisson-Boltzmann: surface harmonics 0, 1, 2 in volts."""
    z, face = make_grid(40, 240, 4.0)
    h, nz = np.diff(z), len(z) - 1                     # gate node removed
    eps = np.where(z[1:] <= 0, eps_ox, eps_s)
    link = eps / h
    diag = link.copy()
    diag[:-1] += link[1:]
    volume = 0.5 * eps * h
    volume[:-1] += 0.5 * (eps * h)[1:]
    carrier = 0.5 * np.where(z[1:] <= 0, 0.0, eps * h)
    carrier[:-1] += 0.5 * np.where(z[2:] <= 0, 0.0, (eps * h)[1:])
    Kz = sparse.diags([diag, -link[1:], -link[1:]], [0, 1, -1])
    dx = np.pi / q / nx
    x = (np.arange(nx) + 0.5) * dx
    main = np.full(nx, 2.0)
    main[[0, -1]] = 1.0
    off = -np.ones(nx - 1)
    Kx = sparse.diags([main, off, off], [0, 1, -1]) / dx**2
    A = (sparse.kron(Kz, sparse.identity(nx))
         + sparse.kron(sparse.diags(volume), Kx)).tocsc()
    hole = np.repeat(carrier, nx) / L**2
    source = np.zeros((nz, nx))
    source[face - 1] = sheet / VT * np.cos(q * x)
    source, u = source.ravel(), np.zeros(nz * nx)
    for _ in range(40):
        residual = A @ u + hole * (1 - np.exp(-u)) - source
        step = spsolve((A + sparse.diags(hole * np.exp(-u))).tocsc(), residual)
        u -= step
        if np.max(np.abs(step)) < 1e-10:
            break
    else:
        raise AssertionError("Newton iteration did not converge")
    s = u.reshape(nz, nx)[face - 1] * VT
    return (s.mean(), 2 * np.mean(s * np.cos(q * x)),
            2 * np.mean(s * np.cos(2 * q * x)))


def second_order(amplitude, m):
    """Surface harmonic m (0 or 2) created by the quadratic hole response."""
    source = 0.25 * amplitude**2 / VT * eps_s / L**2
    return source / (stiffness(m * q) * (2 * decay(q) + decay(m * q)))


# Linear response against the layered finite-volume solution
waves = [4.0, 10.0, 20.0, 50.0, 100.0, 200.0, 1000.0]
errors = [abs(layered_response(2 * np.pi / w)[0] * stiffness(2 * np.pi / w) - 1)
          for w in waves]
D0 = eps_ox / d + eps_s / L
errors.append(abs(layered_response(0.0)[0] * D0 - 1))
assert max(errors) < 2e-4
q_short = 2 * np.pi / 4.0
assert abs(layered_response(q_short)[0] * (eps_ox + eps_s) * q_short - 1) < 2e-3

# Long-wavelength curvature
ell = np.sqrt((eps_ox * d / 3 + eps_s * L / 2) / D0)
q_long = 0.1 / L
curvature = (layered_response(0.0)[0] / layered_response(q_long)[0] - 1) / q_long**2
assert abs(curvature / ell**2 - 1) < 0.01
D_samples = stiffness(np.linspace(1e-3, 3, 3000))
assert np.all(np.diff(D_samples) > 0)

# A charge sheet buried in the semiconductor
for index in (600, 1200, 1600):
    value, depth = layered_response(q, buried=index)
    assert abs(value * stiffness(q) * np.exp(decay(q) * depth) - 1) < 1e-3

# Nonlinear two-dimensional solution; 1% covers its lateral and depth mesh
phi = sheet / stiffness(q)
weak = nonlinear_harmonics(0.2 * sheet)
assert abs(weak[1] / (0.2 * phi) - 1) < 3e-3
assert abs(weak[0] / second_order(0.2 * phi, 0) - 1) < 0.01
assert abs(weak[2] / second_order(0.2 * phi, 2) - 1) < 0.01
full = nonlinear_harmonics(sheet)
strong = nonlinear_harmonics(10 * sheet)
reversed_sign = nonlinear_harmonics(-sheet)
assert full[0] > 0 and reversed_sign[0] > 0
full_ratio = full[1] / (5 * weak[1])
strong_ratio = strong[1] / (50 * weak[1])
assert abs(full_ratio - 1) < 0.01


# Random acceptors: wavevector integral against a real-space integral
def dopant_variance(z_min):
    f = lambda k: k * np.exp(-2 * decay(k) * z_min) / (decay(k) * stiffness(k)**2)
    total = quad(f, 1e-9, 1)[0] + quad(f, 1, np.inf)[0]
    return N * e_over_eps0**2 / (4 * np.pi) * total


dk = 0.01
k = (np.arange(1200) + 0.5) * dk
r = 100 * np.linspace(0, 1, 401)**2
depths = 2 + 90 * np.linspace(0, 1, 161)**2
kernel = (k / stiffness(k))[:, None] * np.exp(-np.outer(decay(k), depths))
point = e_over_eps0 / (2 * np.pi) * dk * (j0(np.outer(r, k)) @ kernel)
radial = simpson(2 * np.pi * r[:, None] * point**2, x=r, axis=0)
real_space = N * simpson(radial, x=depths)
assert abs(real_space / dopant_variance(2.0) - 1) < 0.01
dopant_rms = np.sqrt(dopant_variance(0.0))

# Thermal hole density at a hard wall, checked by averaging standing waves
a = hole_mass * const.m_e * const.k * temperature / const.hbar**2 * 1e-18
k_max = 12 * np.sqrt(a)
norm = quad(lambda p: np.exp(-p * p / (2 * a)), 0, k_max)[0]
for depth in (1.0, 3.0):
    density = quad(lambda p: 2 * np.sin(p * depth)**2 * np.exp(-p * p / (2 * a)),
                   0, k_max)[0] / norm
    assert abs(density - (1 - np.exp(-2 * a * depth**2))) < 1e-7
dark_width = quad(lambda s: np.exp(-2 * a * s * s), 0, 20 / np.sqrt(a))[0]

# Sizes of neglected effects, as relative changes of the surface potential
reference, reference0 = layered_response(q)[0], layered_response(0.0)[0]
dark = lambda s: 1 - np.exp(-2 * a * s * s)
dark_change = layered_response(q, screening=dark)[0] / reference - 1
dark_change0 = layered_response(0.0, screening=dark)[0] / reference0 - 1
gate_change = layered_response(q, gate_admittance=1 / gate_length)[0] / reference - 1
trap_cap = trap_density * 1e-14 * e_over_eps0          # 1/nm
trap_change = stiffness(q) / (stiffness(q) + trap_cap) - 1
filling = lambda eta: float(-mp.polylog(1.5, -mp.exp(eta)).real)
eta = brentq(lambda y: filling(y) - acceptors_cm3 / valence_dos_cm3, -12, -1)
compress = float(-mp.polylog(0.5, -mp.exp(eta)).real) / filling(eta)
degenerate_change = stiffness(q) / stiffness(q, L / np.sqrt(compress)) - 1
hot_change = stiffness(q) / stiffness(q, debye_length(hot_temperature)) - 1
tunnel_exponent = 2 * d * 1e-9 * np.sqrt(
    2 * tunnel_mass * const.m_e * barrier_eV * const.e) / const.hbar
half_q = brentq(lambda s: stiffness(s) - 2 * D0, 1e-4, 5)

print(f"Inputs: eps_s {eps_s:.0f}, eps_ox {eps_ox:.0f} (relative), oxide {d:.1f} nm")
print(f"Acceptors {acceptors_cm3:.1e} cm^-3, temperature {temperature:.0f} K")
print(f"Charge amplitude {charge_cm2:.1e} e/cm2, wavelength {wavelength:.0f} nm")
print(f"Thermal voltage {VT*1e3:.3f} mV; Debye length L {L:.3f} nm")
print(f"C_ox {eps_ox/d*to_uF_cm2:.4f}, C_D {eps_s/L*to_uF_cm2:.4f} uF/cm2")
print(f"D(0) {D0*to_uF_cm2:.4f} uF/cm2; uniform response {sheet/D0*1e3:.3f} mV")
print(f"q {q:.5f} 1/nm; qd {q*d:.4f}; coth(qd) {1/np.tanh(q*d):.4f}")
print(f"kappa {decay(q):.5f} 1/nm; 1/kappa {1/decay(q):.3f} nm")
print(f"D(q) {stiffness(q)*to_uF_cm2:.4f} uF/cm2")
print(f"Surface potential amplitude {phi*1e3:.3f} mV; e phi/kT {phi/VT:.4f}")
print(f"Long-wave length ell {ell:.3f} nm")
print(f"Wavelength at half the uniform response {2*np.pi/half_q:.2f} nm")
print("Table: wavelength nm | oxide, semiconductor parts uF/cm2 | phi, bare phi mV")
print("(bare: no gate and no Debye screening)")
for w in waves[1:]:
    p = 2 * np.pi / w
    print(f"{w:6.0f} | {oxide_part(p)*to_uF_cm2:.4f}, "
          f"{eps_s*decay(p)*to_uF_cm2:.4f} | {sheet/stiffness(p)*1e3:.3f}, "
          f"{sheet/((eps_ox+eps_s)*p)*1e3:.3f}")
print(f"Largest relative error, formula vs layered solver: {max(errors):.1e}")
print(f"2D solver/linear formula at 0.2 of the charge: {weak[1]/(0.2*phi):.5f}")
print(f"Mean shift: formula {second_order(phi,0)*1e3:.4f}, 2D {full[0]*1e3:.4f} mV")
print(f"2nd harmonic: formula {second_order(phi,2)*1e3:.4f}, 2D {full[2]*1e3:.4f} mV")
print(f"Nonlinear change of fundamental: {(full_ratio-1)*100:.3f} %")
print(f"Tenfold charge: linear phi {10*phi*1e3:.2f} mV, e phi/kT {10*phi/VT:.3f}")
print(f"Tenfold charge: change of fundamental {(strong_ratio-1)*100:.2f} %")
print(f"Tenfold charge, mean shift: formula {second_order(10*phi,0)*1e3:.3f}, "
      f"2D {strong[0]*1e3:.3f} mV")
print("Neglected effects (change of phi at the example wavelength):")
print(f"Hole dark layer, mass {hole_mass:.1f} m_e: width {dark_width:.2f} nm, "
      f"{dark_change*100:+.2f} % (uniform {dark_change0*100:+.2f} %)")
print(f"Traps {trap_density:.0e} /(cm2 eV): {trap_cap*to_uF_cm2:.3f} uF/cm2, "
      f"{trap_change*100:+.2f} %")
print(f"Gate screening length {gate_length:.2f} nm: {gate_change*100:+.2f} %")
print(f"Degeneracy, N_v {valence_dos_cm3:.0e} cm^-3: {degenerate_change*100:+.3f} %")
print(f"Operation at {hot_temperature:.0f} K: {hot_change*100:+.2f} %")
print(f"Minority/majority ratio, n_i {intrinsic_cm3:.0e} cm^-3: "
      f"{(intrinsic_cm3/acceptors_cm3)**2:.1e}")
print(f"Random-acceptor rms surface potential {dopant_rms*1e3:.2f} mV")
print(f"Acceptor spacing N^(-1/3) {N**(-1/3):.1f} nm; "
      f"acceptors in Debye sphere {4*np.pi/3*N*L**3:.2f}")
print(f"Spacing of interface charges {1e7/np.sqrt(charge_cm2):.1f} nm")
print(f"Peak modulated oxide field {phi*q/np.tanh(q*d)*10:.4f} MV/cm")
print(f"Tunnel exponent {tunnel_exponent:.1f} (barrier {barrier_eV:.1f} eV, "
      f"mass {tunnel_mass:.1f} m_e); factor {np.exp(-tunnel_exponent):.1e}")
print("tests ok")
```

Output:

```
Inputs: eps_s 16, eps_ox 9 (relative), oxide 5.0 nm
Acceptors 1.0e+17 cm^-3, temperature 300 K
Charge amplitude 1.0e+11 e/cm2, wavelength 50 nm
Thermal voltage 25.852 mV; Debye length L 15.119 nm
C_ox 1.5938, C_D 0.9370 uF/cm2
D(0) 2.5308 uF/cm2; uniform response 6.331 mV
q 0.12566 1/nm; qd 0.6283; coth(qd) 1.7957
kappa 0.14201 1/nm; 1/kappa 7.042 nm
D(q) 3.8099 uF/cm2
Surface potential amplitude 4.205 mV; e phi/kT 0.1627
Long-wave length ell 6.897 nm
Wavelength at half the uniform response 31.55 nm
Table: wavelength nm | oxide, semiconductor parts uF/cm2 | phi, bare phi mV
(bare: no gate and no Debye screening)
    10 | 5.0257, 8.9504 | 1.146, 1.152
    20 | 2.7296, 4.5482 | 2.201, 2.304
    50 | 1.7982, 2.0118 | 4.205, 5.760
   100 | 1.6458, 1.2924 | 5.453, 11.520
   200 | 1.6068, 1.0373 | 6.059, 23.039
  1000 | 1.5943, 0.9412 | 6.319, 115.197
Largest relative error, formula vs layered solver: 2.1e-05
2D solver/linear formula at 0.2 of the charge: 1.00016
Mean shift: formula 0.0120, 2D 0.0120 mV
2nd harmonic: formula 0.0032, 2D 0.0032 mV
Nonlinear change of fundamental: -0.006 %
Tenfold charge: linear phi 42.05 mV, e phi/kT 1.627
Tenfold charge: change of fundamental -0.63 %
Tenfold charge, mean shift: formula 1.196, 2D 1.225 mV
Neglected effects (change of phi at the example wavelength):
Hole dark layer, mass 0.3 m_e: width 1.96 nm, +2.38 % (uniform +4.31 %)
Traps 1e+12 /(cm2 eV): 0.160 uF/cm2, -4.04 %
Gate screening length 0.05 nm: +3.09 %
Degeneracy, N_v 5e+18 cm^-3: +0.040 %
Operation at 360 K: +0.97 %
Minority/majority ratio, n_i 2e+13 cm^-3: 4.0e-08
Random-acceptor rms surface potential 6.52 mV
Acceptor spacing N^(-1/3) 21.5 nm; acceptors in Debye sphere 1.45
Spacing of interface charges 31.6 nm
Peak modulated oxide field 0.0095 MV/cm
Tunnel exponent 44.4 (barrier 2.5 eV, mass 0.3 m_e); factor 5.4e-20
tests ok
```
